# The Inglis–Teller Limit for Donor Spectra among Ionized Impurities: test program

```python
# Result under test: for a hydrogenic donor among random ions of density N,
# the highest resolvable shell obeys n_max = (3 kappa)^(-1/5) (N a^3)^(-2/15)
# at large n, where a is the effective Bohr radius and the median ion field
# is kappa N^(2/3) in effective atomic units (mass m*, permittivity eps).
# Shell n is resolved until its Stark fan meets the fan of shell n+1.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq, minimize_scalar, linear_sum_assignment
from scipy.spatial.distance import cdist
from scipy.special import roots_laguerre, eval_genlaguerre

rng = np.random.default_rng(12345)


def radial_matrices(size, scale):
    """Kinetic, 1/r, 1/r^2 and r in orthonormal Laguerre functions."""
    x, w = roots_laguerre(size + 3)
    q, dq = [], []
    for k in range(size):
        norm = np.sqrt((k + 1.0) * (k + 2.0))
        q.append(eval_genlaguerre(k, 2, x) / norm)
        dq.append(-eval_genlaguerre(k - 1, 3, x) / norm if k else 0 * x)
    q, dq = np.array(q), np.array(dq)
    u = x * q
    du = q + x * dq - 0.5 * u
    assert np.allclose((u * w) @ u.T, np.eye(size), atol=1e-8)
    kinetic = 0.5 * (du * w) @ du.T / scale**2
    inv_r = (u * w / x) @ u.T / scale
    inv_r2 = (q * w) @ q.T / scale**2
    return kinetic, inv_r, inv_r2, scale * (u * w * x) @ u.T


def angular_matrices(m, count, gamma):
    """Potential anisotropy and cos(theta) for l = m ... m+count-1."""
    c, w = np.polynomial.legendre.leggauss(120)
    first = (1 - c**2) ** (m / 2)
    y = [first / np.sqrt(np.sum(w * first**2))]
    previous, a_prev = 0 * c, 0.0
    for l in range(m, m + count - 1):
        a = np.sqrt(((l + 1) ** 2 - m**2) / ((2 * l + 1) * (2 * l + 3)))
        new = (c * y[-1] - a_prev * previous) / a
        previous, a_prev = y[-1], a
        y.append(new)
    y = np.array(y)
    shape = 1 / np.sqrt(1 - (1 - gamma) * c**2)
    return (y * w * shape) @ y.T, (y * w * c) @ y.T


def donor_operators(m, count, size, scale, gamma=1.0):
    """Hamiltonian and z; z is rescaled so the kinetic energy is isotropic.
    gamma = transverse mass / longitudinal mass; energy unit uses the former."""
    kin, inv1, inv2, r = radial_matrices(size, scale)
    shape, cosine = angular_matrices(m, count, gamma)
    l = np.arange(m, m + count)
    h = (np.kron(np.eye(count), kin) - np.kron(shape, inv1)
         + np.kron(np.diag(l * (l + 1) / 2), inv2))
    return h, np.sqrt(gamma) * np.kron(cosine, r)


def merging_field(n):
    return (2 * n + 1) / (6 * n**4 * (n + 1) ** 2)


# --- width of the Stark fan from diagonalization
for n in range(2, 8):
    h, z = donor_operators(0, n + 3, n + 12, n / 2)
    weak = 1e-3 * merging_field(n)
    e = eigvalsh(h + weak * z)
    lo, hi = n * (n - 1) // 2, n * (n + 1) // 2 - 1
    assert abs(e[(lo + hi) // 2] + 0.5 / n**2) < 1e-3 / n**2
    half_width = (e[hi] - e[lo]) / (2 * weak)
    assert abs(half_width / (1.5 * n * (n - 1)) - 1) < 2e-3

# --- field at which neighbouring shells really cross
crossing = {}
for n in (6, 8, 10):
    h, z = donor_operators(0, n + 7, n + 14, (n + 0.5) / 2)
    top = n * (n + 1) // 2 - 1
    f1 = merging_field(n)

    def gap(ratio):
        e = eigvalsh(h + ratio * f1 * z)
        return e[top + 1] - e[top]

    best = minimize_scalar(gap, bounds=(0.93, 1.05), method="bounded",
                           options={"xatol": 1e-4})
    spacing = 0.5 / n**2 - 0.5 / (n + 1) ** 2
    assert best.fun < 0.01 * spacing
    assert abs(best.x - 1) < 0.04
    crossing[n] = best.x * f1

# --- Holtsmark distribution: reduced field beta = F/F0
holtsmark = 2 * np.pi * (4 / 15) ** (2 / 3)
grid = np.linspace(1e-9, 12, 24001)


def fraction_below(beta):
    t = beta * grid
    f = (np.sin(t) - t * np.cos(t)) / grid * np.exp(-grid**1.5)
    return 2 / np.pi * simpson(f, x=grid)


beta_median = brentq(lambda b: fraction_below(b) - 0.5, 0.5, 5)
kappa = holtsmark * beta_median


def random_ion_fields(mean_count, samples=20000, chunk=4000):
    """Ions of random sign in a unit sphere; distant ions add Gaussian noise."""
    density = mean_count / (4 * np.pi / 3)
    out = []
    for _ in range(samples // chunk):
        counts = rng.poisson(mean_count, chunk)
        owner = np.repeat(np.arange(chunk), counts)
        d = rng.normal(size=(3, owner.size))
        d /= np.sqrt(np.sum(d**2, axis=0))
        strength = (rng.choice([-1.0, 1.0], owner.size)
                    / rng.random(owner.size) ** (2 / 3))
        f = np.array([np.bincount(owner, d[i] * strength, minlength=chunk)
                      for i in range(3)])
        f += rng.normal(size=f.shape) * np.sqrt(4 * np.pi * density / 3)
        out.append(np.sqrt(np.sum(f**2, axis=0)))
    return density, np.concatenate(out)


dens_a, field_a = random_ion_fields(40)
dens_b, field_b = random_ion_fields(400)
kappa_mc = np.median(field_b) / dens_b ** (2 / 3)
assert abs(kappa_mc / kappa - 1) < 0.025
for beta in (1.0, 2.0, 4.0):
    sampled = np.mean(field_b < beta * holtsmark * dens_b ** (2 / 3))
    assert abs(sampled - fraction_below(beta)) < 0.015
field_power = (np.log(np.median(field_b) / np.median(field_a))
               / np.log(dens_b / dens_a))
assert abs(field_power - 2 / 3) < 0.015
shell_power = np.log(crossing[10] / crossing[6]) / np.log(10 / 6)
density_power = field_power / shell_power
assert abs(density_power + 2 / 15) < 0.01


# --- isolated p level (quantum defect): quadratic shift grows as nu^7
def quadratic_coefficient(n, inverse_square=-0.3):
    kin, inv1, inv2, r = radial_matrices(n + 20, n / 2)
    ep, vp = eigh(kin - inv1 + (1 + inverse_square) * inv2)
    ed, vd = eigh(kin - inv1 + 3 * inv2)
    cosine = angular_matrices(1, 2, 1.0)[1][0, 1]
    dipole = cosine * vd.T @ r @ vp[:, n - 2]
    nu = 1 / np.sqrt(-2 * ep[n - 2])
    return nu, np.sum(dipole**2 / (ep[n - 2] - ed))


nu6, c6 = quadratic_coefficient(6)
nu10, c10 = quadratic_coefficient(10)
quadratic_power = np.log(c10 / c6) / np.log(nu10 / nu6)
assert abs(quadratic_power - 7) < 0.4

# --- silicon example, rough round inputs
eps, m_long, m_trans = 11.4, 0.916, 0.19
donors_cm3, acceptors_cm3, temperature = 1e13, 5e12, 10.0
ground_binding_meV = 45.0
ions_cm3 = 2 * acceptors_cm3
mass = 3 / (2 / m_trans + 1 / m_long)
bohr = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
a_eff = bohr * eps / mass
E_eff = hartree_eV * mass / eps**2
field_unit = E_eff / a_eff


def reduced_field(n_cm3):
    return kappa * (n_cm3 * 1e6 * a_eff**3) ** (2 / 3)


def finite_n_root(f):
    return brentq(lambda n: np.log(merging_field(n) / f), 1.0, 200.0)


def asymptotic_n(n_cm3):
    return (3 * kappa) ** -0.2 * (n_cm3 * 1e6 * a_eff**3) ** (-2 / 15)


f_red = reduced_field(ions_cm3)
f_SI = (kappa * const.e * (ions_cm3 * 1e6) ** (2 / 3)
        / (4 * np.pi * const.epsilon_0 * eps))
assert abs(f_SI / (f_red * field_unit) - 1) < 1e-6
n_root = finite_n_root(f_red)
n_top = int(n_root)


# --- correlated ions: donors ionized so as to maximize pair attraction
def correlated_ratio(compensation, samples, n_acc=40):
    n_don = int(round(n_acc / compensation))
    fields = []
    for _ in range(samples):
        p = rng.normal(size=(n_acc + n_don, 3))
        p *= (rng.random(len(p)) ** (1 / 3)
              / np.sqrt(np.sum(p**2, axis=1)))[:, None]
        acc, don = p[:n_acc], p[n_acc:]
        don[0] = 0.0
        _, ionized = linear_sum_assignment(-1 / cdist(acc, don))
        if 0 in ionized:
            continue
        plus = don[ionized]
        f = (np.sum(acc / np.sum(acc**2, axis=1)[:, None] ** 1.5, axis=0)
             - np.sum(plus / np.sum(plus**2, axis=1)[:, None] ** 1.5, axis=0))
        fields.append(np.sqrt(f @ f))
    density = 2 * n_acc / (4 * np.pi / 3)
    return np.median(fields) / (kappa * density ** (2 / 3))


ratio_half = correlated_ratio(acceptors_cm3 / donors_cm3, 2000)
ratio_tenth = correlated_ratio(0.1, 1200)
assert ratio_tenth < ratio_half < 1

# --- anisotropic silicon valley, field along the valley axis
gamma = m_trans / m_long
E_trans_meV = 1e3 * hartree_eV * m_trans / eps**2
f_trans = f_SI / (E_trans_meV * 1e-3 / (bohr * eps / m_trans))


def valley_levels(count, size, field):
    h, z = donor_operators(1, count, size, 1.7, gamma)
    e0, v0 = eigh(h)
    ef, vf = eigh(h + field * z)
    odd = np.sum(v0.reshape(count, size, -1)[0::2] ** 2, axis=(0, 1)) > 0.5
    rows = []
    for i in np.flatnonzero(odd)[:5]:
        overlap = (vf.T @ v0[:, i]) ** 2
        j = np.argmax(overlap)
        rows.append((-e0[i] * E_trans_meV, (ef[j] - e0[i]) * E_trans_meV,
                     overlap[j]))
    return np.array(rows)


small = valley_levels(12, 28, f_trans)
valley = valley_levels(16, 33, f_trans)
doubled = valley_levels(16, 33, 2 * f_trans)
binding_change = np.max(np.abs(valley[:, 0] - small[:, 0]))
shift_change = np.max(np.abs(valley[:3, 1] - small[:3, 1]))
assert binding_change < 0.02
shift_ratio = doubled[0, 1] / valley[0, 1]
assert abs(shift_ratio - 4) < 0.1

# --- other neglected effects
n_saddle = 0.5 * f_red**-0.25
saddle_meV = 2 * np.sqrt(f_red) * E_eff * 1e3
near_ion = (3 * np.log(2) / (4 * np.pi * ions_cm3 * 1e6)) ** (1 / 3)
displacement = 1.5 * n_top * (n_top - 1) * a_eff
kT = const.k * temperature
m_dos = (m_long * m_trans**2) ** (1 / 3) * const.m_e
band_states = 12 * (m_dos * kT / (2 * np.pi * const.hbar**2)) ** 1.5 * 1e-6
free = (band_states / 2 * (donors_cm3 - acceptors_cm3) / acceptors_cm3
        * np.exp(-ground_binding_meV * 1e-3 * const.e / kT))
assert free < 1e-3 * ions_cm3

print(f"Holtsmark F0/N^(2/3): {holtsmark:.4f}; median beta: {beta_median:.4f}")
print(f"kappa: {kappa:.3f}; Monte Carlo kappa: {kappa_mc:.3f}")
print(f"prefactor (3 kappa)^(-1/5): {(3 * kappa) ** -0.2:.4f}")
for n in crossing:
    print(f"n={n}: crossing field {crossing[n]:.3e} au*, "
          f"over first-order {crossing[n] / merging_field(n):.4f}")
print(f"Monte Carlo power of N in field: {field_power:.4f}")
print(f"power of n in crossing field, n=6 to 10: {shell_power:.3f}")
print(f"numerical power of N in n_max: {density_power:.4f}")
print(f"asymptotic power -2/15: {-2 / 15:.4f}")
print(f"power of nu in quadratic shift: {quadratic_power:.3f}")
print(f"inputs: eps {eps}, m_long {m_long}, m_trans {m_trans} m_e")
print(f"N_D {donors_cm3:.1e}, N_A {acceptors_cm3:.1e}, N {ions_cm3:.1e} cm^-3")
print(f"isotropic mass: {mass:.4f} m_e; a*: {a_eff * 1e9:.3f} nm")
print(f"E*: {E_eff * 1e3:.2f} meV; field unit: {field_unit / 100:.4e} V/cm")
print(f"N a*^3: {ions_cm3 * 1e6 * a_eff**3:.3e}")
print(f"median field: {f_SI / 100:.2f} V/cm = {f_red:.3e} au*")
print(f"n_max asymptotic: {asymptotic_n(ions_cm3):.2f}")
print(f"n_max finite-n root: {n_root:.2f}; highest resolved: {n_top}")
gap_meV = E_eff * 1e3 * (0.5 / n_top**2 - 0.5 / (n_top + 1) ** 2)
print(f"zero-field gap from n={n_top} to n={n_top + 1}: {gap_meV:.3f} meV")
for n in range(2, 8):
    part = fraction_below(merging_field(n) / (f_red / beta_median))
    print(f"n={n}: merging field {merging_field(n) * field_unit / 100:.2f} "
          f"V/cm, resolved donor fraction {part:.3f}")
print("N (cm^-3), field (V/cm), n asymptotic, n finite, n saddle:")
for dens in (1e11, 1e12, 1e13, 1e14, 1e15):
    f = reduced_field(dens)
    print(f"{dens:.0e}  {f * field_unit / 100:.2f}  {asymptotic_n(dens):.2f}"
          f"  {finite_n_root(f):.2f}  {0.5 * f**-0.25:.2f}")
for comp, ratio in ((0.5, ratio_half), (0.1, ratio_tenth)):
    print(f"N_A/N_D={comp}: correlated/random field {ratio:.2f}, "
          f"n root at same N {finite_n_root(ratio * f_red):.2f}")
print("silicon odd m=1 levels: binding, shift (meV), overlap squared")
for i, row in enumerate(valley):
    print(f"level {i + 1}: {row[0]:.3f}  {row[1]:+.4f}  {row[2]:.3f}")
print(f"basis change: binding {binding_change:.1e} meV (5 levels)")
print(f"basis change: shift {shift_change:.1e} meV (first 3 levels)")
print(f"level 1 shift ratio on doubling field: {shift_ratio:.3f}")
print(f"saddle: {saddle_meV:.3f} meV below band edge, n {n_saddle:.2f}")
print(f"median nearest-ion distance: {near_ion * 1e9:.1f} nm")
print(f"Stark displacement at n={n_top}: {displacement * 1e9:.1f} nm, "
      f"ratio {displacement / near_ion:.3f}")
print(f"ground binding input: {ground_binding_meV:.0f} meV")
print(f"free electrons at {temperature:.0f} K: {free:.1e} cm^-3")
print("done: every assertion held")
```

It prints:

```
Holtsmark F0/N^(2/3): 2.6031; median beta: 2.1478
kappa: 5.591; Monte Carlo kappa: 5.611
prefactor (3 kappa)^(-1/5): 0.5690
n=6: crossing field 3.314e-05 au*, over first-order 0.9714
n=8: crossing field 8.416e-06 au*, over first-order 0.9855
n=10: crossing field 2.867e-06 au*, over first-order 0.9913
Monte Carlo power of N in field: 0.6687
power of n in crossing field, n=6 to 10: -4.791
numerical power of N in n_max: -0.1396
asymptotic power -2/15: -0.1333
power of nu in quadratic shift: 6.914
inputs: eps 11.4, m_long 0.916, m_trans 0.19 m_e
N_D 1.0e+13, N_A 5.0e+12, N 1.0e+13 cm^-3
isotropic mass: 0.2582 m_e; a*: 2.336 nm
E*: 54.07 meV; field unit: 2.3143e+05 V/cm
N a*^3: 1.275e-07
median field: 32.78 V/cm = 1.416e-04 au*
n_max asymptotic: 4.72
n_max finite-n root: 4.45; highest resolved: 4
zero-field gap from n=4 to n=5: 0.608 meV
n=2: merging field 1339.27 V/cm, resolved donor fraction 0.999
n=3: merging field 208.33 V/cm, resolved donor fraction 0.979
n=4: merging field 54.24 V/cm, resolved donor fraction 0.787
n=5: merging field 18.86 V/cm, resolved donor fraction 0.180
n=6: merging field 7.90 V/cm, resolved donor fraction 0.018
n=7: merging field 3.77 V/cm, resolved donor fraction 0.002
N (cm^-3), field (V/cm), n asymptotic, n finite, n saddle:
1e+11  1.52  8.73  8.44  9.87
1e+12  7.06  6.42  6.14  6.73
1e+13  32.78  4.72  4.45  4.58
1e+14  152.15  3.48  3.21  3.12
1e+15  706.21  2.56  2.30  2.13
N_A/N_D=0.5: correlated/random field 0.39, n root at same N 5.43
N_A/N_D=0.1: correlated/random field 0.27, n root at same N 5.85
silicon odd m=1 levels: binding, shift (meV), overlap squared
level 1: 6.387  -0.0001  1.000
level 2: 3.114  -0.0005  0.997
level 3: 2.183  +0.0085  0.937
level 4: 1.891  -0.0096  0.941
level 5: 1.447  +0.0083  0.386
basis change: binding 3.1e-04 meV (5 levels)
basis change: shift 4.1e-06 meV (first 3 levels)
level 1 shift ratio on doubling field: 4.000
saddle: 1.287 meV below band edge, n 4.58
median nearest-ion distance: 254.8 nm
Stark displacement at n=4: 42.1 nm, ratio 0.165
ground binding input: 45 meV
free electrons at 10 K: 1.7e-06 cm^-3
done: every assertion held
```
